\section{Finite penetration depth for reaction orders below one}

A precursor diffuses from the mouth of a deep circular hole towards its bottom and is consumed on the wall at a rate proportional to a power $m$ of its local density. For $0\le m<1$ the density reaches zero at a finite depth $L_p$, and the wall below that depth receives no deposit. This section derives $L_p$ and the density profile, shows that the steady profile is unique, and applies the result to TiCl$_4$ in a hole lined with TiN.

\subsection{Premises and conventions}

The hole has diameter $d$ and depth $H$. The coordinate $z$ runs from the mouth, $z=0$, to the bottom, $z=H$. The number density of the precursor, averaged over the cross-section, is $n(z)\ge 0$. The premises are as follows.

\begin{enumerate}
\item The axial flux per unit cross-section follows Fick's law, $J=-D\,n'(z)$, with a diffusion coefficient $D$ that does not depend on $z$ or $n$. A prime denotes $d/dz$.
\item The precursor reacts on the wall and on the bottom, and not in the gas. The number of molecules consumed per unit surface area and time is
\begin{equation}
R(n)=\begin{cases} k\,n^m, & n>0,\\ 0, & n=0,\end{cases}\qquad 0\le m<1,
\label{eq:rate}
\end{equation}
with the same $k>0$ at every depth. The second line matters for $m=0$: it states that a surface without precursor above it consumes none.
\item The density at the mouth is held at $n(0)=n_0>0$.
\item The deposit is so thin that $d$ stays constant, and the density profile is steady.
\end{enumerate}

The unit of $k$ depends on $m$. The consumption rate at the mouth,
\begin{equation}
r_0=k\,n_0^m ,
\label{eq:r0}
\end{equation}
has the unit of molecules per area and time for every $m$, and it will replace $k$ where numbers are needed.

\subsection{The balance equation}

Consider the slice between $z$ and $z+dz$. Its cross-section is $\pi d^2/4$ and its wall area is $\pi d\,dz$. In the steady state the net inflow through the two faces equals the consumption on the wall:
\begin{equation}
\frac{\pi d^2}{4}\,\bigl[J(z)-J(z+dz)\bigr]=\pi d\,R(n)\,dz .
\end{equation}
Division by $(\pi d^2/4)\,dz$ and insertion of $J=-Dn'$ give
\begin{equation}
D\,n''=\frac{4}{d}\,R(n).
\label{eq:ode}
\end{equation}
The factor $4/d$ is the ratio of wall area to volume in a circular hole. At the bottom, the arriving flux is consumed by the end face, so the boundary conditions are
\begin{equation}
n(0)=n_0,\qquad -D\,n'(H)=R\bigl(n(H)\bigr).
\label{eq:bc}
\end{equation}
A solution is required to have continuous $n$ and $n'$, since a jump in $n'$ would be a jump in flux without a sink to account for it. The second derivative may jump at isolated points, because $R$ itself jumps at $n=0$ when $m=0$.

\subsection{Where the density can vanish}

Suppose that the density vanishes somewhere in the hole, and let $\ell\le H$ be the smallest depth at which $n(\ell)=0$. Then $n>0$ for $0\le z<\ell$. The slope at $\ell$ is zero as well, for one of two reasons:
\begin{itemize}
\item If $\ell<H$, the non-negative function $n$ has a minimum at an interior point, and its continuous derivative vanishes there.
\item If $\ell=H$, the bottom condition in \eqref{eq:bc} gives $-Dn'(H)=R(0)=0$.
\end{itemize}
Hence
\begin{equation}
n(\ell)=0,\qquad n'(\ell)=0 .
\label{eq:front}
\end{equation}

For $z<\ell$ the rate is $k n^m$. Multiply \eqref{eq:ode} by $n'$. Both sides become total derivatives:
\begin{equation}
\frac{d}{dz}\left(\frac{D}{2}\,n'^2\right)=\frac{d}{dz}\left(\frac{4k}{d}\,\frac{n^{1+m}}{1+m}\right).
\end{equation}
Integration from $z$ to $\ell$ leaves no contribution from the upper limit, by \eqref{eq:front}, and therefore
\begin{equation}
n'^2=\frac{8k}{(1+m)\,d\,D}\;n^{1+m}.
\label{eq:first}
\end{equation}
Since $n>0$ for $z<\ell$, the slope is nowhere zero there, and being continuous it keeps one sign. The density falls from $n_0$ to zero, so the sign is negative:
\begin{equation}
n'=-A\,n^{(1+m)/2},\qquad A=\sqrt{\frac{8k}{(1+m)\,d\,D}} .
\label{eq:slope}
\end{equation}

Separate the variables and integrate from the mouth to $\ell$:
\begin{equation}
A\,\ell=\int_0^{n_0} n^{-(1+m)/2}\,dn=\frac{2}{1-m}\,n_0^{(1-m)/2}.
\label{eq:sep}
\end{equation}
The integral converges because the exponent $(1+m)/2$ is smaller than one. Thus $\ell$ has a single possible value, which is named $L_p$:
\begin{equation}
L_p=\frac{2\,n_0^{(1-m)/2}}{(1-m)A}
=\frac{1}{1-m}\sqrt{\frac{(1+m)\,d\,D\,n_0^{1-m}}{2k}} .
\label{eq:Lp}
\end{equation}
In terms of the rate at the mouth, \eqref{eq:r0}, the same length reads
\begin{equation}
L_p=\frac{1}{1-m}\sqrt{\frac{(1+m)\,d\,D\,n_0}{2\,r_0}} .
\label{eq:Lpr}
\end{equation}

Two consequences follow at once. First, a hole with $H<L_p$ has $n>0$ everywhere, the bottom included, since a zero of the density would have to lie at $L_p$. Second, the argument up to \eqref{eq:slope} holds for $m\ge 1$ too, but there the integral in \eqref{eq:sep} diverges at its lower limit and cannot equal the finite number $A\ell$. For orders $m\ge1$ the density therefore vanishes at no finite depth.

\subsection{The profile}

Integrate \eqref{eq:slope} from $z$ to $L_p$ instead of from the mouth:
\begin{equation}
\frac{2}{1-m}\,n^{(1-m)/2}=A\,(L_p-z).
\end{equation}
Division by the same relation at $z=0$ removes $A$. Raising the quotient to the power $2/(1-m)$ gives the profile for a deep hole, $H\ge L_p$:
\begin{equation}
n(z)=\begin{cases} n_0\left(1-\dfrac{z}{L_p}\right)^{2/(1-m)}, & 0\le z\le L_p,\\ 0, & L_p<z\le H.\end{cases}
\label{eq:profile}
\end{equation}

It remains to confirm that \eqref{eq:profile} solves the full problem. Write $q=2/(1-m)$. Two derivatives for $z<L_p$ give
\begin{equation}
D\,n''=\frac{D\,n_0\,q(q-1)}{L_p^2}\left(1-\frac{z}{L_p}\right)^{q-2},
\qquad q(q-1)=\frac{2(1+m)}{(1-m)^2}.
\end{equation}
The exponent is $q-2=qm$, which is the exponent of $n^m$. The prefactors agree if
\begin{equation}
\frac{2(1+m)}{(1-m)^2}\,\frac{D\,n_0}{L_p^2}=\frac{4k\,n_0^m}{d},
\end{equation}
and solving this for $L_p$ returns \eqref{eq:Lp}. For $z>L_p$ both sides of \eqref{eq:ode} are zero. At $z=L_p$ the slope of the upper branch is proportional to $(1-z/L_p)^{q-1}$ with $q-1=(1+m)/(1-m)\ge1$, so it tends to zero and joins the slope of the empty region. The bottom condition is met because $n$ and $n'$ vanish at $H$.

\subsection{Uniqueness}

Let $n_1$ and $n_2$ both satisfy \eqref{eq:ode} and \eqref{eq:bc}, and set $w=n_1-n_2$, so that $w(0)=0$. Multiply the difference of the two balance equations by $w$, integrate over the hole, and integrate the left side by parts:
\begin{equation}
D\,w(H)\,w'(H)-D\int_0^H w'^2\,dz=\frac4d\int_0^H\bigl[R(n_1)-R(n_2)\bigr]\,w\,dz .
\label{eq:unique}
\end{equation}
The function $R$ does not decrease with $n$, so $[R(n_1)-R(n_2)]\,w\ge0$ at every depth, and the right side is not negative. By the bottom condition,
\begin{equation}
D\,w(H)\,w'(H)=-\bigl[R(n_1)-R(n_2)\bigr]\,w\,\Big|_{z=H}\le 0,
\end{equation}
so the left side of \eqref{eq:unique} is not positive. Both sides are then zero, $w'=0$ throughout, and $w=w(0)=0$. The profile \eqref{eq:profile} is the one steady solution for $H\ge L_p$. The depth $H$ does not appear in it: lengthening a hole that is already deeper than $L_p$ adds empty length and changes nothing above.

\subsection{Deposit profile and precursor uptake}

Let each consumed molecule add the same volume to the film. The film thickness at depth $z$, divided by that at the mouth, is then the ratio of the wall rates:
\begin{equation}
S(z)=\frac{R(n(z))}{r_0}=\left(1-\frac{z}{L_p}\right)^{qm},\qquad q=\frac{2}{1-m},\qquad z<L_p ,
\label{eq:cov}
\end{equation}
and $S=0$ below $L_p$. For $m=0$ the film has the same thickness at all depths above $L_p$ and ends there in a step, while the density above it is the parabola $n_0(1-z/L_p)^2$. For $0<m<1$ the thickness falls continuously to zero. It reaches a fraction $f$ of its value at the mouth at
\begin{equation}
z_f=L_p\left[1-f^{1/(qm)}\right].
\label{eq:zf}
\end{equation}

The flux entering the hole follows from the slope at the mouth:
\begin{equation}
J(0)=\frac{2\,D\,n_0}{(1-m)\,L_p}.
\label{eq:J0}
\end{equation}
The total wall consumption per unit cross-section must equal it. Integration of $(4r_0/d)\,S(z)$ gives
\begin{equation}
\frac{4r_0}{d}\int_0^{L_p}S\,dz=\frac{4r_0L_p}{d}\,\frac{1-m}{1+m},
\end{equation}
and replacing one factor $L_p$ by $L_p^2/L_p$ with $L_p^2$ from \eqref{eq:Lpr} turns this into \eqref{eq:J0}.

\subsection{The approach to first order}

Let $m\to1$ at fixed $r_0$, $n_0$, $d$ and $D$. The product $(1-m)L_p$ tends to $\sqrt{dDn_0/r_0}=2\lambda$, where
\begin{equation}
\lambda=\sqrt{\frac{d\,D\,n_0}{4\,r_0}} .
\end{equation}
Hence $L_p$ grows without bound. At fixed $z$ the logarithm of the profile has the limit
\begin{equation}
\frac{2}{1-m}\ln\left(1-\frac{z}{L_p}\right)\;\longrightarrow\;-\frac{2z}{2\lambda}=-\frac{z}{\lambda},
\end{equation}
so $n\to n_0e^{-z/\lambda}$. This is the decaying solution of \eqref{eq:ode} for $m=1$, where $k=r_0/n_0$ and $n''=n/\lambda^2$.

\subsection{Free molecular flow and the supply limit}

Now let the molecules collide with the wall and not with each other, let them leave the wall diffusely, and let the hole be long compared with $d$. The Knudsen diffusion coefficient of a circular hole is then
\begin{equation}
D=\frac{d\,\bar v}{3},\qquad \bar v=\sqrt{\frac{8k_BT}{\pi M}},
\label{eq:Kn}
\end{equation}
with the mean thermal speed $\bar v$ of molecules of mass $M$ at temperature $T$. The number of molecules striking unit wall area per unit time is $n\bar v/4$. At the mouth, the fraction of these that reacts is
\begin{equation}
s_0=\frac{4\,r_0}{n_0\,\bar v}.
\label{eq:s0}
\end{equation}
Insertion of \eqref{eq:Kn} and \eqref{eq:s0} in \eqref{eq:Lpr} gives the penetration depth in units of the diameter:
\begin{equation}
\frac{L_p}{d}=\frac{1}{1-m}\sqrt{\frac{2(1+m)}{3\,s_0}} .
\label{eq:aspect}
\end{equation}
At fixed $m$ and $s_0$ the precursor thus reaches a fixed aspect ratio, whatever the diameter.

The wall cannot consume more molecules than strike it. With \eqref{eq:profile}, the reacting fraction at depth $z$ is
\begin{equation}
s(z)=\frac{4k\,n^{m-1}}{\bar v}=\frac{s_0}{(1-z/L_p)^2},
\end{equation}
which grows towards the front. For $s_0<1$ it reaches one at the depth $z_*$ where $1-z_*/L_p=\sqrt{s_0}$. The distance from there to the front is
\begin{equation}
L_p-z_*=L_p\sqrt{s_0}=\frac{d}{1-m}\sqrt{\frac{2(1+m)}{3}} .
\label{eq:delta}
\end{equation}
It contains neither $k$ nor $n_0$. Over this last stretch the power law asks for more molecules than arrive. If instead every arriving molecule reacts there, $R=n\bar v/4$, and the balance \eqref{eq:ode} becomes $n''=3n/d^2$, whose decaying solution falls by a factor $e$ over the length $d/\sqrt3$. The strict zero of the density at $L_p$ therefore belongs to the power law continued down to $n=0$, as premised in \eqref{eq:rate}.

\subsection{Illustration: TiCl$_4$ in a TiN-lined capacitor hole}

A circular hole for a trench capacitor has a diameter of 100 nm and a depth of 8000 nm, and its wall is lined with TiN from mouth to bottom. It is exposed to TiCl$_4$ at a partial pressure of 2 Pa and a temperature of 900 K. Ammonia is taken to be present at the same density at all depths, so that the rate depends on the density of TiCl$_4$ alone. The flow in the hole is taken as free molecular. The model uses an assumed reaction order $m=$ 0.1 and an assumed consumption rate at the mouth $r_0=$ 5 molecules per nm$^2$ and second. The depths below are results of this model.

\emph{Gas data.} The ideal gas law gives $n_0=p/(k_BT)=$ 1.61 × 10¹⁴ cm$^{-3}$. With a molecular mass of 189.68 amu, \eqref{eq:Kn} gives $\bar v=$ 317 m/s and $D=$ 0.106 cm$^2$/s.

\emph{Penetration depth.} Equation \eqref{eq:Lpr} gives
\begin{equation*}
L_p=\frac{1}{1-m}\sqrt{\frac{(1+m)\,d\,D\,n_0}{2\,r_0}},
\end{equation*}
which is 4810 nm, or 48.1 diameters. This is less than the depth of the hole, so the deep-hole profile \eqref{eq:profile} applies, and the lowest 3190 nm of the wall receive no deposit.

\emph{Film profile.} By \eqref{eq:cov}, the film at half the penetration depth has 85.7 per cent of its thickness at the mouth. By \eqref{eq:zf}, it has fallen to one half at a depth of 4590 nm, which is 95.6 per cent of $L_p$.

\emph{Supply limit.} The reacting fraction at the mouth is $s_0=$ 0.0392 per cent. By \eqref{eq:delta}, the power law exceeds the supply of molecules over the last 95.1 nm before the front. The depth of half thickness lies above this stretch.

\emph{Pressure needed to reach the bottom.} At fixed $k$, $m$, $T$ and $d$, \eqref{eq:Lp} gives $L_p\propto n_0^{(1-m)/2}$. The front reaches the bottom when the partial pressure is raised by the factor $(H/L_p)^{2/(1-m)}$, that is, to 6.21 Pa. Above this pressure $L_p$ exceeds $H$, and the density of TiCl$_4$ is positive at every depth of the hole.